\section*{Etch rate near Si(111): why a cusp, and how sharp is it?}

\subsection*{Question}

I etch silicon wafers cut a few degrees off (111) in KOH with isopropanol. My picture is a staircase of (111) terraces and straight steps. The steps recede at speed $v$ along the terraces, while the terraces themselves etch at rate $R_{111}$. I take it as given that isopropanol reduces the step speeds.

For a miscut $\theta$ I have been told that the rate along the surface normal is $v\sin\theta+R_{111}\cos\theta$. Three things puzzle me.

\begin{enumerate}
\item Why $\sin\theta$, when the number of steps per unit terrace length goes as $\tan\theta$?
\item Sine and cosine are smooth, so where does a cusp at (111) come from? Is its slope jump $2v$?
\item If isopropanol slows the steps, does the cusp disappear?
\end{enumerate}

I would like to see the law derived in two independent ways, with the assumptions of each.

\subsection*{Answer}

The formula you were told holds for one sign of the miscut. Tilting the surface the other way exposes the opposite steps, which have their own speed. With a signed angle the law is
\begin{equation}
R(\theta)=
\begin{cases}
v_+\sin\theta+R_{111}\cos\theta, & 0\le\theta<\pi/2,\\
v_-\sin|\theta|+R_{111}\cos\theta, & -\pi/2<\theta\le 0,
\end{cases}
\label{law}
\end{equation}
and the slope jump at $\theta=0$ is $v_++v_-$. It becomes $2v$ when the two speeds are equal. Slower steps make the cusp blunter, and it survives as long as at least one of the two kinds of step still moves.

\subsubsection*{Conventions}

The $x$ axis lies in the terrace plane, perpendicular to the steps, and $z$ is the outward normal of (111). All angles in derivatives are in radians. For $\theta>0$ the surface rises towards $+x$, so its mean plane is $z=x\tan\theta$ plus a constant. Etching removes the edge of the upper terrace, so these steps recede towards $+x$, at speed $v_+\ge 0$. For $\theta<0$ the surface rises towards $-x$ and the steps recede towards $-x$, at speed $v_-\ge 0$.

Each step has height $h$ and a vertical riser. The rate $R_{111}$ is the speed at which a terrace sinks along $-z$ through removal other than the passage of a miscut step. The rate $R(\theta)$ is the speed of the mean plane into the solid, measured along that plane's own normal. In both derivations I take $\theta>0$ and write $v$ for $v_+$. Reflecting $x\to-x$ then gives the other branch, with $|\theta|$ and $v_-$.

\subsubsection*{Derivation 1: count the material removed}

Take a strip of length $X$ along $x$ that contains $N$ steps. Continue it periodically, so that each repeat lies higher by $Nh$. The mean slope is
\begin{equation}
\tan\theta=\frac{Nh}{X}.
\label{slope}
\end{equation}
The steps need not be equally spaced.

Now watch the surface for a time $\tau$, during which step $i$ advances by $a_i$. Consider a thin vertical column of the solid at position $x$. When a step passes it, the column changes from the upper terrace to the lower one and loses a height $h$. Let $n(x)$ be the number of steps that pass the column during $\tau$. Step $i$ contributes one passage to each column in an interval of length $a_i$. If that interval runs past the end of the strip, the periodic copy of the step covers the missing part at the other end. Therefore
\begin{equation}
\int_0^X n(x)\,dx=\sum_{i=1}^{N}a_i=N v\tau,
\qquad
v\equiv\frac{1}{N\tau}\sum_{i=1}^{N}a_i .
\label{passages}
\end{equation}
Here $v$ is the mean step speed, so individual steps may run faster or slower.

Between passages the column belongs to a terrace and sinks at the mean rate $R_{111}$. The volume removed per unit length of step is the sum of the two contributions:
\begin{equation}
V=h\int_0^X n(x)\,dx+R_{111}\tau X
 =hNv\tau+R_{111}\tau X .
\label{volume}
\end{equation}
Dividing by $X$ and using \eqref{slope} gives the drop of the mean surface along $z$:
\begin{equation}
\frac{V}{X}=\left(v\tan\theta+R_{111}\right)\tau .
\label{vertical}
\end{equation}
This is where your tangent belongs: it gives the speed along the (111) normal.

The strip still contains $N$ steps in length $X$, so the mean plane keeps its tilt. Two parallel planes a distance $d$ apart along $z$ are $d\cos\theta$ apart along their common normal. Multiplying \eqref{vertical} by $\cos\theta$ and dividing by $\tau$ yields
\begin{equation}
R=\left(v\tan\theta+R_{111}\right)\cos\theta
 =v\sin\theta+R_{111}\cos\theta .
\label{first}
\end{equation}
The step height has dropped out. At fixed $\theta$, higher steps are fewer in the same proportion.

\subsubsection*{Derivation 2: follow the step edges}

This route measures no volume and takes no average. Let the steps be equally spaced, with terrace width $L=h/\tan\theta$. The upper edge of step $n$ starts at
\begin{equation}
\mathbf E_n(0)=(nL,\;nh),
\label{edges}
\end{equation}
written as $(x,z)$. The unit normal of the macroscopic surface that points into the solid is
\begin{equation}
\mathbf m=(\sin\theta,\;-\cos\theta).
\label{normal}
\end{equation}
Since $h=L\tan\theta$,
\begin{equation}
\mathbf E_n(0)\cdot\mathbf m
=n\left(L\sin\theta-h\cos\theta\right)=0 ,
\label{online}
\end{equation}
so all edges lie on one line through the origin, perpendicular to $\mathbf m$. That line is the cross-section of the macroscopic surface.

In a time $\tau$ the riser of each step moves by $v\tau$ along $x$, and the terrace that ends at it sinks by $R_{111}\tau$. The edge is where the two meet, so
\begin{equation}
\mathbf E_n(\tau)=\mathbf E_n(0)+\tau\,(v,\;-R_{111}).
\label{moved}
\end{equation}
Projecting on $\mathbf m$ and using \eqref{online},
\begin{equation}
\mathbf E_n(\tau)\cdot\mathbf m
=\tau\left(v\sin\theta+R_{111}\cos\theta\right).
\label{second}
\end{equation}
The right-hand side does not depend on $n$. The edges therefore lie on a new line parallel to the old one, and \eqref{second} is the distance between the two lines. Dividing by $\tau$ gives the same law as \eqref{first}.

It does not matter which step is called which. Renaming step $n$ as step $n+1$ changes the apparent displacement by $(L,h)$, and by \eqref{online} this vector has no component along $\mathbf m$. The sine in the law is the projection of the step velocity on the surface normal.

\subsubsection*{Where the cusp comes from}

Let $v_+$, $v_-$ and $R_{111}$ be independent of $\theta$. Both branches of \eqref{law} give $R(0)=R_{111}$, so the rate is continuous. For $\theta>0$ the difference quotient is
\begin{equation}
\frac{R(\theta)-R(0)}{\theta}
=v_+\frac{\sin\theta}{\theta}
-R_{111}\frac{1-\cos\theta}{\theta}
\;\longrightarrow\; v_+
\qquad(\theta\to0^+).
\label{right}
\end{equation}
For $\theta=-\varphi$ with $\varphi>0$ it is
\begin{equation}
\frac{R(-\varphi)-R(0)}{-\varphi}
=-v_-\frac{\sin\varphi}{\varphi}
+R_{111}\frac{1-\cos\varphi}{\varphi}
\;\longrightarrow\; -v_-
\qquad(\varphi\to0^+).
\label{left}
\end{equation}
The slope jump is the right-hand slope minus the left-hand slope:
\begin{equation}
\Delta R'\equiv R'(0^+)-R'(0^-)=v_++v_- .
\label{jump}
\end{equation}
Each branch is smooth. The corner arises because the number of steps grows as $|\theta|$ on both sides. When both speeds are positive, the rate rises on both sides, so (111) is a local minimum. The terrace rate sets the height of that minimum and has no influence on the jump.

\subsubsection*{When the two speeds are equal}

Symmetry settles one case. Silicon has the diamond structure (compiled entry, Wing 2021), whose point group $m\bar3m$ consists of all permutations and sign changes of the cubic coordinates. The operations that leave $[111]$ in place are the six permutations without sign changes.

Exchanging the first two coordinates turns $[1\bar10]$ into $[\bar110]$. If the etchant itself favours no lateral direction, surfaces rising towards these two directions etch alike, so $v_+=v_-=v$ and the jump is $2v$. The permutations of $[11\bar2]$ are $[11\bar2]$, $[1\bar21]$ and $[\bar211]$, and $[\bar1\bar12]$ is not among them. For a miscut along this direction, symmetry does not make the two speeds equal, and the sum in \eqref{jump} has to be kept.

\subsubsection*{What slower steps do}

Let isopropanol multiply the two step speeds by $q_+<1$ and $q_-<1$ and leave $R_{111}$ unchanged. That second condition is an assumption of this model. The jump becomes $q_+v_++q_-v_-$. On the positive side the new rate $\tilde R$ is
\begin{equation}
\tilde R(\theta)=q_+v_+\sin\theta+R_{111}\cos\theta
=q_+R(\theta)+(1-q_+)R_{111}\cos\theta ,
\label{slowed}
\end{equation}
so for $R_{111}>0$ the ratio $\tilde R/R$ is larger than $q_+$. The measured rate falls by a smaller factor than the step speed, because the terrace part does not fall.

Here is a model surface with a miscut along $[11\bar2]$. I assume $v_+=$ 4 nm/s, $v_-=$ 6 nm/s, $R_{111}=$ 0.1 nm/s, $q_+=$ 0.5, $q_-=$ 0.4 and a step height of 0.3 nm. At a miscut of 3$^\circ$ the terraces are 5.72 nm wide. The rates from \eqref{law} are:

\begin{center}
\begin{tabular}{lcc}
miscut & without isopropanol (nm/s) & with isopropanol (nm/s)\\
\hline
$+$3$^\circ$ & 0.309 & 0.205\\
$0$ & 0.1 & 0.1\\
$-$3$^\circ$ & 0.414 & 0.225
\end{tabular}
\end{center}

The slope jump falls from 10 to 4.40 nm/s per radian, or from 0.175 to 0.0768 nm/s per degree. On the positive side the step speed is multiplied by 0.5, while the rate is multiplied by 0.661.

To go from rates back to speeds, solve \eqref{law}:
\begin{equation}
v_\pm=\frac{R(\pm\theta)-R(0)\cos\theta}{\sin\theta},
\qquad
\Delta R'=\frac{R(\theta)+R(-\theta)-2R(0)\cos\theta}{\sin\theta},
\label{readback}
\end{equation}
with $0<\theta<\pi/2$. Three rates thus give the jump without a numerical derivative. Subtract the terrace term first: dividing $R(\theta)$ by $\sin\theta$ alone overstates the step speed by $R_{111}\cot\theta$. In the model this is 1.91 nm/s, to be compared with a true slowed speed $q_+v_+$ of 2 nm/s.

\subsubsection*{What each route assumes}

\textbf{Both routes} use straight, parallel steps of one sign and one height, whose number is conserved. They also use a terrace rate that is added to the step motion, as defined under the conventions.

\textbf{Derivation 1} needs mean values. The spacings may be irregular and the steps may move at different speeds, with $v$ the average over steps and $R_{111}$ the average over columns. It relies on counting volume, on periodic continuation of the strip, and on describing the surface by its mean plane.

\textbf{Derivation 2} needs equal spacing, one common step velocity and one common terrace rate, so that the edges stay on a line. In return it needs no volume count and no averaging, and it follows the surface itself at each moment.

\textbf{The cusp} needs one more premise, about how the speeds behave as $\theta\to0$. Suppose that the step speeds vary with tilt but tend to finite limits $v_\pm(0)$, and that the terrace rate behaves as $R_{111}+k_\pm|\theta|$ to first order on the two sides. Repeating the limits \eqref{right} and \eqref{left} then gives
\begin{equation}
\Delta R'=v_+(0)+v_-(0)+k_++k_- .
\label{general}
\end{equation}
A smooth variation of the step speed leaves the jump equal to the sum of the limiting speeds. A terrace rate that changes linearly with step density adds its own part. With a terrace rate independent of tilt, $k_\pm=0$, and the jump is the sum of the two opposite step speeds.